\section*{Question}

I am working with symmetric $[001]$ tilt boundaries in silicon whose planes $(hk0)$ lie between $(310)$ and $(210)$, and I want to build every such boundary out of pieces of these two. How do I get the numbers of pieces from $h$ and $k$? In what sense is the rarer piece a dislocation, and in what order do the pieces come? And how does the boundary energy run between the two ends: why should it have cusps there?

\section*{Answer}

\textbf{Conventions.} The axis $x$ is normal to the boundary, $z$ is the tilt axis $[001]$, and $y$ lies in the boundary perpendicular to $z$. The cubic lattice parameter is $a$, and $s=a/2$. The translation lattice of the diamond structure is face-centred cubic: its vectors are $s[u\,v\,w]$ with integers $u,v,w$ of even sum. The lattice of grain 2 is the mirror image of that of grain 1 in the boundary plane. Indices $h,k$ have no common factor, and $0\le k\le h$. Angles in formulas are in radians, and $\gamma$ is an energy per boundary area. Lengths along the boundary are taken in projection along $z$.

The delimiting boundaries are A, with plane $(h_1k_10)$, and B, with plane $(h_2k_20)$, where $k_1/h_1<k_2/h_2$. I use
\begin{equation}
N_i=\sqrt{h_i^2+k_i^2},\qquad D=h_1k_2-h_2k_1>0 .
\end{equation}

\subsection*{Problem 1: from the plane to the numbers of units}

Find the misorientation $\theta$ and the repeat length of the boundary $(hk0)$. Then find the plane and angle of a boundary whose period holds $m$ units of A and $n$ units of B, and invert the relation.

\textbf{Solution.} Grain 1 has the lattice vector $s[\bar k\,h\,w]$, with $w=0$ for even $h+k$ and $w=1$ for odd $h+k$. It is perpendicular to $[hk0]$, so it lies in the boundary and its projection points along $y$. The mirror operation changes neither $y$ nor $z$, so grain 2 has the same translation. The common repeat length is
\begin{equation}
d=s\sqrt{h^2+k^2}.
\end{equation}
For odd $h+k$ the repeat is accompanied by a shift $s$ along $z$, equal in both grains.

In grain 1 the direction $[010]$ makes an angle $\varphi$ with $y$, where $\tan\varphi=k/h$. In grain 2 the angle is $-\varphi$. The cubic lattice has a mirror plane $(100)$ of its own, and two successive mirror operations make a rotation, so grain 2 also follows from grain 1 by a rotation about $[001]$ through $\theta=2\varphi$:
\begin{equation}
\tan\frac{\theta}{2}=\frac{k}{h}.
\end{equation}

A unit of A is the strip of boundary A that covers one repeat. Crossing it along grain 1 means a step $\mathbf p_A=s(-k_1,h_1)$ in the cube axes of that grain. A unit of B gives $\mathbf p_B=s(-k_2,h_2)$. Crossing a whole period of the mixed boundary adds the steps:
\begin{equation}
m\mathbf p_A+n\mathbf p_B=s\bigl(-(mk_1+nk_2),\;mh_1+nh_2\bigr).
\end{equation}
In grain 2 the walk is the mirror image. Comparison with $s(-k,h)$ gives
\begin{equation}
(h\,k\,0)=m(h_1k_10)+n(h_2k_20),\qquad
\tan\frac{\theta}{2}=\frac{mk_1+nk_2}{mh_1+nh_2}.
\label{eq:angle}
\end{equation}
These are two linear equations for $m$ and $n$, with the solution
\begin{equation}
m=\frac{hk_2-kh_2}{D},\qquad n=\frac{h_1k-k_1h}{D}.
\end{equation}
Both are non-negative when $k/h$ lies between the two end values. If $D=1$, both are integers for every $(hk0)$ in the interval, and they have no common factor, because such a factor would divide $h$ and $k$ too.

For A $=(310)$ and B $=(210)$ the determinant is $D=3\cdot1-2\cdot1=1$, so
\begin{equation}
m=h-2k,\qquad n=3k-h .
\end{equation}
The boundary $(520)$ holds one unit of each kind, and $(19\;7\;0)$ holds five units of A and two of B.

\subsection*{Problem 2: the energy carried by the units}

Let each unit keep, per length of tilt axis, the energy it has in its own boundary: $l_A\gamma_A$ for A and $l_B\gamma_B$ for B, with $l_A=sN_A$ and $l_B=sN_B$. What do the units contribute to $\gamma$ as a function of $\theta$?

\textbf{Solution.} One period has length $d$, so the contribution is
\begin{equation}
\gamma_u=\frac{m\,l_A\gamma_A+n\,l_B\gamma_B}{d}.
\label{eq:count}
\end{equation}
Here $d$ is the length of the vector sum $m\mathbf p_A+n\mathbf p_B$. It is smaller than $ml_A+nl_B$ when both kinds are present, because the two steps are not parallel.

To remove $m$ and $n$, define the angular distances
\begin{equation}
\delta_A=\theta-\theta_A,\qquad \delta_B=\theta_B-\theta,\qquad \Theta=\theta_B-\theta_A .
\end{equation}
By Problem 1 the step directions in grain 1 differ by half the differences in $\theta$. The cross product of the period vector with $\mathbf p_A$ leaves the B part, and the one with $\mathbf p_B$ leaves the A part:
\begin{equation}
d\sin\frac{\delta_A}{2}=n\,l_B\sin\frac{\Theta}{2},\qquad
d\sin\frac{\delta_B}{2}=m\,l_A\sin\frac{\Theta}{2}.
\label{eq:cross}
\end{equation}
Substitution in (\ref{eq:count}) gives
\begin{equation}
\gamma_u(\theta)=\frac{\gamma_A\sin(\delta_B/2)+\gamma_B\sin(\delta_A/2)}{\sin(\Theta/2)}.
\label{eq:units}
\end{equation}
This is a smooth function of $\theta$ with the values $\gamma_A$ and $\gamma_B$ at the ends. Its slope at A is finite:
\begin{equation}
\left.\frac{d\gamma_u}{d\theta}\right|_A=\frac{\gamma_B-\gamma_A\cos(\Theta/2)}{2\sin(\Theta/2)} .
\label{eq:slope}
\end{equation}
A logarithmic cusp therefore has to come from the strain that makes the units fit together.

\subsection*{Problem 3: the minority unit as a dislocation}

Take boundary A as the reference and insert units of B. Find the Burgers vector of each inserted unit and the mean spacing of these units.

\textbf{Solution.} Draw a circuit that crosses a B unit forwards in grain 1 and returns in grain 2, and map its steps onto the perfect boundary A. Steps that belong to A units close there. The B step in grain 1 has a component along the normal $(h_1,k_1)/N_A$ of boundary A,
\begin{equation}
\mathbf p_B\cdot\frac{(h_1,k_1)}{N_A}=\frac{s(-k_2h_1+h_2k_1)}{N_A}=-\frac{sD}{N_A}.
\end{equation}
In grain 2 this component has the opposite sign, while the components along $y$ and $z$ agree. The circuit fails to close by a vector along the boundary normal, of magnitude
\begin{equation}
b_A=\frac{2sD}{N_A}.
\label{eq:burgers}
\end{equation}
This vector is the difference between a lattice vector of grain 1 and one of grain 2, both at the misorientation of A. Such differences form the DSC lattice of boundary A. The B unit is thus the core of a secondary edge dislocation whose Burgers vector belongs to that lattice.

The spacing follows from the first relation in (\ref{eq:cross}). Since $l_B\sin(\Theta/2)$ is the magnitude $sD/N_A=b_A/2$ of the normal component just found,
\begin{equation}
\frac{n\,b_A}{d}=2\sin\frac{\delta_A}{2}.
\label{eq:frank}
\end{equation}
The mean spacing $d/n$ is therefore $b_A/[2\sin(\delta_A/2)]$, which is Frank's relation measured from $\theta_A$ instead of zero. Near B the roles are exchanged: A units are dislocations with $b_B=2sD/N_B$, and $m\,b_B/d=2\sin(\delta_B/2)$.

\subsection*{Problem 4: the order of the units}

Let both grains be one isotropic linear elastic medium with shear modulus $G$ and Poisson ratio $\nu$, and let the unit energies of Problem 2 not depend on the order. Which order of $m$ A units and $n$ B units has the lowest energy when B is the minority?

\textbf{Solution.} Put
\begin{equation}
K=\frac{G}{4\pi(1-\nu)} .
\end{equation}
An edge dislocation along $z$ with Burgers vector $b$ along $x$ produces, at distance $y$ in the boundary, the stress $\sigma_{xx}=-2Kb/y$. By the Peach--Koehler formula an equal dislocation there feels the force $-b\sigma_{xx}=2Kb^2/y$ along $y$, which is repulsive. The pair energy per length is
\begin{equation}
U(y)=-2Kb^2\ln y+\text{const},\qquad U''(y)=\frac{2Kb^2}{y^2}>0 ,
\end{equation}
so $U$ is convex.

Let $t_i$ be the number of A units before the $i$th B unit. The distance from this unit to its $j$th following B neighbour is $(t_{i+j}-t_i)\lambda_A+j\lambda_B$, where $\lambda_A$ and $\lambda_B$ are the lengths of the two steps projected on $y$. Over one period the integers $t_{i+j}-t_i$ add up to $jm$ for every order. If two of them differ by 2 or more, raising the smaller by one and lowering the larger by one reduces a sum of convex terms. For fixed $j$ the sum of pair energies is therefore lowest when these integers differ by at most 1.

One order achieves this for all $j$ at once:
\begin{equation}
t_i=\left\lfloor\frac{i\,m}{n}\right\rfloor ,
\label{eq:even}
\end{equation}
because $\lfloor u+v\rfloor-\lfloor u\rfloor$ is either $\lfloor v\rfloor$ or $\lceil v\rceil$. It minimises the interaction summed up to any neighbour order. The minority units are spaced as evenly as whole units allow. For $(19\;7\;0)$ the gaps between B units hold two and three A units in turn, which is the sequence AABAAAB.

\subsection*{Problem 5: the strain energy and the cusps}

Take the medium of Problem 4 and equally spaced B units, at spacing $q=d/n$; every boundary with $n=1$ is of this kind. Count the energy inside a radius $r_0$ around each dislocation as part of the unit energy. Find $\gamma(\theta)$ and its behaviour at A and B.

\textbf{Solution.} On the slip plane $y=0$ of one dislocation, the whole row produces the shear stress
\begin{equation}
\sigma_{xy}=2Kb_A\sum_{j=-\infty}^{\infty}\frac{x(x^2-j^2q^2)}{(x^2+j^2q^2)^2}
=2Kb_A\,\frac{\pi^2x/q^2}{\sinh^2(\pi x/q)} .
\end{equation}
Create all dislocations together by slip over $x>r_0$. The stress grows in proportion to the slip, so the work per dislocation and length is half the final stress times $b_A$, integrated over $x$. With $u=\pi x/q$ and $u_0=\pi r_0/q$,
\begin{equation}
W=Kb_A^2\int_{u_0}^{\infty}\frac{u\,du}{\sinh^2u}=Kb_A^2f(u_0),\qquad
f(u)=u\coth u-\ln(2\sinh u).
\end{equation}
Division by $q$ gives the elastic energy per area, and with (\ref{eq:units})
\begin{equation}
\gamma=\gamma_u(\theta)+\frac{Kb_A^2}{q}\,f\!\left(\frac{\pi r_0}{q}\right),\qquad
\frac{b_A}{q}=2\sin\frac{\delta_A}{2}.
\label{eq:total}
\end{equation}

Now let $m$ grow at $n=1$. Then $\delta_A\to0$, $q\to\infty$ and $f(u)\to1-\ln(2u)$. To leading order
\begin{equation}
\gamma-\gamma_A= \delta_A\left.\frac{d\gamma_u}{d\theta}\right|_A
+Kb_A\delta_A\left[1-\ln\frac{2\pi r_0\delta_A}{b_A}\right].
\label{eq:cusp}
\end{equation}
The term $-Kb_A\delta_A\ln\delta_A$ makes the quotient $(\gamma-\gamma_A)/\delta_A$ grow without bound. The energy leaves A upwards with a vertical tangent. Exchanging the labels gives the same at B, with $-Kb_B\delta_B\ln\delta_B$.

The other sides follow in the same way. Below $(310)$ the interval can be delimited by $(100)$ and $(310)$, with determinant $1\cdot1-3\cdot0=1$. Above $(210)$ it can be delimited by $(210)$ and $(110)$, with determinant $2\cdot1-1\cdot1=1$. Under the same premises the energy rises on both sides of each delimiting boundary, which is a cusp.

\subsection*{Problem 6: silicon between $(310)$ and $(210)$}

Evaluate the model for the boundaries with unit ratios $3:1$, $2:1$, $1:2$ and $1:3$. Then find what an uneven order would cost in $(19\;7\;0)$.

\textbf{Solution.} The compiled elastic constants of silicon (Oses 2018, temperature not stated) are $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa. I take the Voigt averages for the isotropic medium:
\begin{equation}
G=\frac{C_{11}-C_{12}+3C_{44}}{5},\quad
B_V=\frac{C_{11}+2C_{12}}{3},\quad
\nu=\frac{3B_V-2G}{2(3B_V+G)} .
\end{equation}
They give $G=$ 68.0 GPa, $\nu=$ 0.218 and $K=$ 6.92 GPa.

The remaining parameters are assumed: lattice parameter $a=$ 0.54 nm, core radius $r_0=$ 0.1 nm for both kinds of dislocation, and end energies $\gamma_A=$ 0.5 J/m$^2$ and $\gamma_B=$ 0.6 J/m$^2$. The choice of $(310)$ and $(210)$ as delimiting boundaries is assumed as well. The energies below are those of this model.

From (\ref{eq:burgers}), $b_A=2s/\sqrt{10}=$ 0.171 nm for a B unit among A units, and $b_B=2s/\sqrt5=$ 0.241 nm for an A unit among B units. The ends lie at $\theta_A=$ 36.87$^\circ$ and $\theta_B=$ 53.13$^\circ$. All four boundaries have one minority unit per period, so $q=d$. The elastic part $\gamma_{el}$ is the second term of (\ref{eq:total}), with $b_B$ in place of $b_A$ where A is the minority.

\begin{center}
\begin{tabular}{lcccccc}
plane & $m:n$ & $\theta$ ($^\circ$) & $q$ (nm) & $\gamma_u$ (J/m$^2$) & $\gamma_{el}$ (J/m$^2$) & $\gamma$ (J/m$^2$)\\
\hline
$(11\;4\;0)$ & $3:1$ & 39.97 & 3.16 & 0.520 & 0.167 & 0.687\\
$(8\;3\;0)$ & $2:1$ & 41.11 & 2.31 & 0.527 & 0.202 & 0.729\\
$(7\;3\;0)$ & $1:2$ & 46.40 & 2.06 & 0.560 & 0.430 & 0.990\\
$(9\;4\;0)$ & $1:3$ & 47.92 & 2.66 & 0.569 & 0.371 & 0.940
\end{tabular}
\end{center}

All four energies lie above both end values. The quotient $(\gamma-\gamma_A)/\delta_A$ is 3.09 J/m$^2$ per radian for $(8\;3\;0)$ and 3.46 J/m$^2$ per radian for $(11\;4\;0)$: it increases towards A, as the logarithm in (\ref{eq:cusp}) requires.

At $(520)$ neither unit is the minority. With equal $q$ and $r_0$, the two descriptions give elastic energies in the ratio $b_B^2/b_A^2=N_A^2/N_B^2=2$. The model therefore has no single value there, and the table leaves this boundary out.

For $(19\;7\;0)$ let $P$ be the period and $y$ the distance between its two B units. Each B unit interacts with the whole periodic row of the other one. The symmetric sum of the forces is
\begin{equation}
2Kb_A^2\sum_{j=-\infty}^{\infty}\frac{1}{y+jP}=2Kb_A^2\,\frac{\pi}{P}\cot\frac{\pi y}{P},
\end{equation}
and integration gives the energy $-2Kb_A^2\ln\sin(\pi y/P)$ per period and length, up to a constant. A gap of $g$ A units means $y_g=g\lambda_A+\lambda_B$. Gaps of one and four units instead of two and three raise the boundary energy by
\begin{equation}
\Delta\gamma=\frac{2Kb_A^2}{P}\ln\frac{\sin(\pi y_2/P)}{\sin(\pi y_1/P)} .
\end{equation}
The projected steps are $\lambda_A=$ 0.853 nm and $\lambda_B=$ 0.600 nm, the period is $P=$ 5.47 nm, and the result is $\Delta\gamma=$ 0.0198 J/m$^2$. Putting the two B units side by side costs more, 0.0778 J/m$^2$. Of the three possible spacings, the even order AABAAAB has the lowest energy in the model, in agreement with (\ref{eq:even}).